# De Broglie wavelength of a 100 keV electron in beam writing: test program

```python
# Result under test: a free electron of kinetic energy T has the wavelength
#   lambda = 2 pi / p,  p = sqrt(2 T + T^2/c^2)   (atomic units),
# about 3.70 pm at 100 keV, shorter than the nonrelativistic 2 pi / sqrt(2 T).
# Symbols: T kinetic energy, p momentum, v speed, c speed of light,
# gamma = 1 + T/c^2. Atomic units inside, eV and nm in the printed output.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import jn_zeros

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_NM = const.physical_constants["Bohr radius"][0] * 1e9
c = 1.0 / const.fine_structure


def momentum(T):
    return np.sqrt(2 * T + T**2 / c**2)


def wavelength(T):
    return 2 * np.pi / momentum(T)


def wavelength_newton(T):
    return 2 * np.pi / np.sqrt(2 * T)


def wavelength_dirac(T):
    """Measure the wavelength from zeros of a stationary 1D Dirac wave.

    The upper component is real, the lower one is i times a real function.
    """
    def slope(x, y):
        return [-(2 * c**2 + T) / c * y[1], T / c * y[0]]

    def zero(x, y):
        return y[0]

    length = 4 * wavelength_newton(T)
    sol = solve_ivp(slope, (0, length), [1.0, 0.0], method="DOP853",
                    rtol=1e-11, atol=1e-12, max_step=length / 150,
                    events=zero)
    zeros = sol.t_events[0]
    return 2 * (zeros[-1] - zeros[0]) / (len(zeros) - 1)


def accelerate(T, gap=1000.0):
    """Final momentum after a nonuniform field has done total work T."""
    def motion(t, y):
        x, p = y
        force = T / gap * (0.5 + x / gap)
        return [p / np.sqrt(1 + p**2 / c**2), force]

    def exit_plane(t, y):
        return y[0] - gap
    exit_plane.terminal = True
    sol = solve_ivp(motion, (0, 1000.0), [0.0, 0.0], method="DOP853",
                    rtol=1e-11, atol=1e-10, events=exit_plane)
    assert len(sol.t_events[0]) == 1
    return sol.y_events[0][0][1]


energy_eV = 100e3
T = energy_eV / HARTREE_EV
p = momentum(T)
gamma = 1 + T / c**2
v = p / gamma
v_newton = np.sqrt(2 * T)
lam = wavelength(T)
lam_newton = wavelength_newton(T)
lam_trap = 2 * np.pi / v

# Momentum from the equation of motion
p_motion = accelerate(T)
assert abs(p_motion / p - 1) < 1e-7
v_motion = p_motion / np.sqrt(1 + p_motion**2 / c**2)
assert abs(v_motion / v - 1) < 1e-7
assert v_motion < v_newton < p_motion

# Wavelength from the Dirac wave, at several energies
table_eV = [10e3, 30e3, 50e3, 100e3]
for e in table_eV:
    t = e / HARTREE_EV
    measured = wavelength_dirac(t)
    assert abs(measured / wavelength(t) - 1) < 1e-7
    assert measured < wavelength_newton(t)
lam_measured = wavelength_dirac(T)
assert lam_measured < lam_newton < 2 * np.pi / v_motion
assert abs(lam_measured * BOHR_NM * 1e3 - 3.70) < 0.005

# Units: the same wavelength from SI constants and the speed
gamma_si = 1 + energy_eV * const.e / (const.m_e * const.c**2)
v_si = const.c * np.sqrt(1 - 1 / gamma_si**2)
lam_si_nm = const.h / (gamma_si * const.m_e * v_si) * 1e9
assert abs(lam_si_nm / (lam * BOHR_NM) - 1) < 1e-7

# Leading correction; the next series term is 3T/(8 c^2) times its size
t_small = 10e3 / HARTREE_EV
shortfall = 1 - wavelength_dirac(t_small) / wavelength_newton(t_small)
leading = t_small / (4 * c**2)
assert abs(shortfall / leading - 1) < t_small / (2 * c**2)

# Energy at which the nonrelativistic wavelength is 1 percent too long
T_one = 2 * c**2 * (1.01**2 - 1)
excess_one = wavelength_newton(T_one) / wavelength_dirac(T_one) - 1
assert abs(excess_one - 0.01) < 1e-6

# Sensitivity; a 1 percent energy step leaves an error of order 1e-4
step = 0.01 * T
log_slope = np.log(wavelength_dirac(T + step)
                   / wavelength_dirac(T - step)) / (2 * step)
assert abs(log_slope * p * v + 1) < 1e-3

# First dark ring of a uniformly filled cone of plane waves
half_angle = 5e-3
ring_factor = jn_zeros(1, 1)[0] / (2 * np.pi)
ring = ring_factor * lam / half_angle


def focus_amplitude(r):
    phase = 2 * np.pi / lam_measured * half_angle * r
    return quad(lambda u: np.cos(u)**2 * np.cos(phase * np.sin(u)),
                -np.pi / 2, np.pi / 2)[0]


centre = focus_amplitude(0.0)
assert abs(focus_amplitude(ring) / centre) < 1e-6
assert all(focus_amplitude(s * ring) > 0 for s in np.linspace(0, 0.98, 50))

# Sizes of neglected effects, from rough inputs
pv_eV = p * v * HARTREE_EV
spread_eV, inner_eV = 1.0, 10.0
atom_nm, film_nm = 0.03, 100.0
stopping_eV_nm = 0.8
lam_nm = lam * BOHR_NM
angle = lam_nm / (2 * np.pi * atom_nm)
shift_nm = angle * film_nm
path_nm = energy_eV / stopping_eV_nm
correction = 1 - lam / lam_newton
assert inner_eV / pv_eV < 0.01 * correction
assert path_nm > shift_nm > ring * BOHR_NM > lam_nm

print(f"Kinetic energy: {energy_eV:.0f} eV")
print(f"Rest energy: {c**2 * HARTREE_EV:.0f} eV")
print(f"Hartree energy: {HARTREE_EV:.5f} eV")
print(f"Bohr radius: {BOHR_NM:.7f} nm")
print(f"T: {T:.2f} atomic units")
print(f"c: {c:.3f} atomic units")
print(f"T/c^2: {T / c**2:.5f} (no unit)")
print(f"gamma: {gamma:.5f} (no unit)")
print(f"Momentum p, formula: {p:.4f} atomic units")
print(f"Momentum p, equation of motion: {p_motion:.4f} atomic units")
print(f"Newtonian momentum or speed: {v_newton:.4f} atomic units")
print(f"True speed v: {v:.4f} atomic units")
print(f"v/c: {v / c:.4f} (no unit)")
print(f"Wavelength, formula: {lam:.6f} atomic units")
print(f"Wavelength, formula: {lam_nm:.7f} nm")
print(f"Wavelength, formula: {lam_nm * 1e3:.4f} pm")
print(f"Wavelength, Dirac wave: {lam_measured * BOHR_NM:.7f} nm")
print(f"Nonrelativistic wavelength: {lam_newton * BOHR_NM:.7f} nm")
print(f"Nonrelativistic wavelength: {lam_newton * BOHR_NM * 1e3:.4f} pm")
print(f"Trap, 2 pi/v without gamma: {lam_trap * BOHR_NM:.7f} nm")
print(f"True value below nonrelativistic: {100 * correction:.3f} %")
print(f"Nonrelativistic above true: {100 * (lam_newton / lam - 1):.3f} %")
print(f"Leading estimate T/(4c^2): {100 * T / (4 * c**2):.3f} %")
print(f"Energy for 1 % excess: {T_one * HARTREE_EV:.0f} eV")
print("Table: energy (eV), true (nm), nonrelativistic (nm), excess (%)")
for e in table_eV:
    t = e / HARTREE_EV
    a, b = wavelength(t) * BOHR_NM, wavelength_newton(t) * BOHR_NM
    print(f"  {e:.0f}  {a:.6f}  {b:.6f}  {100 * (b / a - 1):.2f}")
print(f"Product p v: {pv_eV:.0f} eV")
print(f"Energy spread, rough input: {spread_eV:.0f} eV")
print(f"Wavelength change from spread: {100 * spread_eV / pv_eV:.5f} %")
print(f"Inner potential energy, rough input: {inner_eV:.0f} eV")
print(f"Wavelength cut from inner potential: {100 * inner_eV / pv_eV:.4f} %")
print(f"Cone half-angle, rough input: {half_angle * 1e3:.0f} mrad")
print(f"First zero of J1: {jn_zeros(1, 1)[0]:.4f} (no unit)")
print(f"Dark-ring factor: {ring_factor:.4f} (no unit)")
print(f"Dark-ring radius: {ring * BOHR_NM:.3f} nm")
print(f"Screening length in light atom, rough input: {atom_nm:.2f} nm")
print(f"Resist thickness, rough input: {film_nm:.0f} nm")
print(f"Scattering angle, estimate: {angle * 1e3:.0f} mrad")
print(f"Sideways shift in resist, estimate: {shift_nm:.1f} nm")
print(f"Silicon stopping power, rough input: {stopping_eV_nm:.1f} eV/nm")
print(f"Path limit in silicon, estimate: {path_nm:.0f} nm")
print("PASS")
```

Output:

```
Kinetic energy: 100000 eV
Rest energy: 510999 eV
Hartree energy: 27.21139 eV
Bohr radius: 0.0529177 nm
T: 3674.93 atomic units
c: 137.036 atomic units
T/c^2: 0.19570 (no unit)
gamma: 1.19570 (no unit)
Momentum p, formula: 89.8278 atomic units
Momentum p, equation of motion: 89.8278 atomic units
Newtonian momentum or speed: 85.7314 atomic units
True speed v: 75.1260 atomic units
v/c: 0.5482 (no unit)
Wavelength, formula: 0.069947 atomic units
Wavelength, formula: 0.0037014 nm
Wavelength, formula: 3.7014 pm
Wavelength, Dirac wave: 0.0037014 nm
Nonrelativistic wavelength: 0.0038783 nm
Nonrelativistic wavelength: 3.8783 pm
Trap, 2 pi/v without gamma: 0.0044258 nm
True value below nonrelativistic: 4.560 %
Nonrelativistic above true: 4.778 %
Leading estimate T/(4c^2): 4.892 %
Energy for 1 % excess: 20542 eV
Table: energy (eV), true (nm), nonrelativistic (nm), excess (%)
  10000  0.012205  0.012264  0.49
  30000  0.006979  0.007081  1.46
  50000  0.005355  0.005485  2.42
  100000  0.003701  0.003878  4.78
Product p v: 183633 eV
Energy spread, rough input: 1 eV
Wavelength change from spread: 0.00054 %
Inner potential energy, rough input: 10 eV
Wavelength cut from inner potential: 0.0054 %
Cone half-angle, rough input: 5 mrad
First zero of J1: 3.8317 (no unit)
Dark-ring factor: 0.6098 (no unit)
Dark-ring radius: 0.451 nm
Screening length in light atom, rough input: 0.03 nm
Resist thickness, rough input: 100 nm
Scattering angle, estimate: 20 mrad
Sideways shift in resist, estimate: 2.0 nm
Silicon stopping power, rough input: 0.8 eV/nm
Path limit in silicon, estimate: 125000 nm
PASS
```
